# Why the HSE exchange kernel is finite at zero wavevector: a numerical check

```python
"""
Result under test (Hartree atomic units):
    the Fourier transform of erfc(omega r)/r is
        v_SR(q) = 4 pi/q^2 [1 - exp(-q^2/(4 omega^2))],
    and v_SR(q -> 0) = pi/omega^2, whereas 4 pi/q^2 diverges.
Symbols: omega = screening parameter, q = wavevector, r = distance,
N = k-points along each reciprocal axis, a = cubic lattice constant.
Example: self-exchange of the Cl 3s orbital on the fcc lattice of NaCl,
in the flat-band limit, summed on N x N x N k-meshes.
"""
from functools import lru_cache
import itertools
import numpy as np
import sympy as sp
from scipy import constants, integrate, special
from scipy.interpolate import CubicSpline
from pyscf import gto, scf, dft

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
BOHR_NM = constants.physical_constants["Bohr radius"][0] * 1e9
PI = np.pi

# Screening parameter and Fock fractions from the functional's definition
omega, long_fraction, short_fraction = \
    dft.numint.NumInt().rsh_and_hybrid_coeff("HSE06")
assert omega > 0 and abs(long_fraction) < 1e-12
limit_value = PI / omega**2


def short_range_kernel(q):
    x = np.asarray(q, dtype=float)**2 / (4 * omega**2)
    safe = np.where(x > 0, x, 1.0)
    return limit_value * np.where(x > 0, -np.expm1(-safe) / safe, 1.0)


# ---------- Kernel: definition against derived formula ----------
def kernel_by_quadrature(q):
    def integrand(r):
        return 4 * PI * r * special.erfc(omega * r) * np.sinc(q * r / PI)
    return integrate.quad(integrand, 0, 8 / omega, limit=500,
                          epsabs=1e-9, epsrel=1e-10)[0]


sample_q = [0.0, 0.01, 0.1, 0.5, 2.0]
sample_kernel = [kernel_by_quadrature(q) for q in sample_q]
for q, value in zip(sample_q, sample_kernel):
    assert abs(value / float(short_range_kernel(q)) - 1) < 1e-7
    gap = limit_value - value
    assert -1e-6 < gap < PI * q**2 / (8 * omega**4) + 1e-6

third_moment = integrate.quad(lambda r: r**3 * special.erfc(omega * r),
                              0, 8 / omega, epsrel=1e-10)[0]
assert abs(4 * PI / 6 * third_moment * 8 * omega**4 / PI - 1) < 1e-7

# Gaussian superposition and the transform of one Gaussian
r_test, t_test, q_test = 3.0, 0.4, 0.7
superposition = 2 / np.sqrt(PI) * integrate.quad(
    lambda t: np.exp(-(r_test * t)**2), omega, np.inf)[0]
assert abs(superposition - special.erfc(omega * r_test) / r_test) < 1e-8
gaussian_transform = integrate.quad(
    lambda r: 4 * PI * r**2 * np.exp(-(r * t_test)**2)
    * np.sinc(q_test * r / PI), 0, 25)[0]
assert abs(gaussian_transform - (PI / t_test**2)**1.5
           * np.exp(-q_test**2 / (4 * t_test**2))) < 1e-7

# Symbolic integral and limit
qs, ws, us = sp.symbols("q omega u", positive=True)
closed_form = 4 * sp.pi / qs**2 * (1 - sp.exp(-qs**2 / (4 * ws**2)))
u_integral = sp.pi * sp.integrate(sp.exp(-qs**2 * us / 4),
                                  (us, 0, 1 / ws**2))
assert sp.simplify(u_integral - closed_form) == 0
assert sp.simplify(sp.limit(closed_form, qs, 0) - sp.pi / ws**2) == 0

# ---------- Chlorine 3s orbital ----------
lattice_nm = 0.56                       # rough value for NaCl
a = lattice_nm / BOHR_NM
shells = gto.basis.load("aug-cc-pvtz", "Cl")
s_shells = [shell for shell in shells if shell[0] == 0]
ion = gto.M(atom="Cl 0 0 0", unit="Bohr", charge=-1,
            basis={"Cl": shells}, verbose=0)
ion_s = gto.M(atom="Cl 0 0 0", unit="Bohr", charge=-1,
              basis={"Cl": s_shells}, verbose=0)
s_index = [i for i, label in enumerate(ion.ao_labels(fmt=None))
           if label[2].endswith("s")]


def chlorine_3s(external_potential):
    """s-type coefficients of the sixth orbital (after 1s, 2s and 2p)."""
    solver = scf.RHF(ion)
    core = solver.get_hcore() + external_potential
    solver.get_hcore = lambda *args: core
    solver.conv_tol = 1e-11
    solver.kernel()
    assert solver.converged
    c = solver.mo_coeff[s_index, 5]
    norm = c @ ion_s.intor("int1e_ovlp") @ c
    assert abs(norm - 1) < 1e-5         # the orbital is purely s-type
    return c / np.sqrt(norm)


def contract(eri, c):
    return float(np.einsum("ijkl,i,j,k,l->", eri, c, c, c, c,
                           optimize=True))


def self_exchange(c):
    """Bare and long-range (erf) self-exchange from analytic integrals."""
    n = len(c)
    bare = contract(ion_s.intor("int2e").reshape(n, n, n, n), c)
    with ion_s.with_range_coulomb(omega):
        long = contract(ion_s.intor("int2e").reshape(n, n, n, n), c)
    return bare, long


zero_potential = np.zeros((ion.nao, ion.nao))
orbital = chlorine_3s(zero_potential)
bare_self, long_self = self_exchange(orbital)
short_self = bare_self - long_self

# Spherical density and its form factor; r = 20 t^3 resolves the nucleus
t = np.linspace(0, 1, 3001)
radius = 20 * t**3
points = np.zeros((len(t), 3))
points[:, 2] = radius
amplitude = ion_s.eval_gto("GTOval_sph", points) @ orbital
radial_weight = 4 * PI * radius**2 * amplitude**2 * 60 * t**2 * (t[1] - t[0])
assert abs(radial_weight.sum() - 1) < 1e-7
mean_r2 = float(radial_weight @ radius**2)
dq = 0.025
q_grid = np.arange(0, 2801) * dq
form = np.sinc(np.outer(q_grid, radius) / PI) @ radial_weight
form_spline = CubicSpline(q_grid, form)
trapezoid = np.full(len(q_grid), dq)
trapezoid[[0, -1]] *= 0.5


def q_integral(q2_kernel):
    return float(trapezoid @ (q2_kernel * form**2)) / (2 * PI**2)


q2_bare = np.full(len(q_grid), 4 * PI)
q2_short = q_grid**2 * short_range_kernel(q_grid)
q2_long = 4 * PI * np.exp(-q_grid**2 / (4 * omega**2))
assert abs(q_integral(q2_bare) - bare_self) < 2e-5
assert abs(q_integral(q2_short) - short_self) < 2e-5
assert abs(q_integral(q2_long) - long_self) < 1e-6


# ---------- k-mesh sums ----------
def reciprocal_shells(max_index):
    """Squared indices and counts: indices all even or all odd."""
    top = 2 * (max_index // 2 + 1)
    squares = []
    for line in (np.arange(-top, top + 1, 2),
                 np.arange(-top - 1, top + 2, 2)):
        s = line**2
        squares.append((s[:, None, None] + s[None, :, None]
                        + s[None, None, :]).ravel())
    m, count = np.unique(np.concatenate(squares), return_counts=True)
    keep = (m > 0) & (m <= max_index**2)
    return m[keep], count[keep]


def direct_shells(max_index):
    """Squared indices and counts: fcc points with an even index sum."""
    line = np.arange(-max_index, max_index + 1)
    x, y, z = np.meshgrid(line, line, line, indexing="ij")
    m = (x**2 + y**2 + z**2)[(x + y + z) % 2 == 0]
    m, count = np.unique(m, return_counts=True)
    keep = (m > 0) & (m <= max_index**2)
    return m[keep], count[keep]


def cutoff(q):
    # Departs from 1 only as q^8, so the part of the screened kernel with
    # range 1/omega is kept whole. What is removed acts over a fraction of
    # a bohr and has no mesh error for well separated images.
    return np.exp(-(q / 9.0)**8)


def mesh_error(N, screened, keep_zero, lattice=a):
    """Mesh sum minus the converged integral, in hartree."""
    volume = N**3 * lattice**3 / 4
    step = 2 * PI / (N * lattice)
    m, count = reciprocal_shells(int(14.0 / step))
    q = step * np.sqrt(m)
    kernel = short_range_kernel(q) if screened else 4 * PI / q**2
    total = np.sum(count * kernel * form_spline(q)**2 * cutoff(q))
    if keep_zero:
        total += limit_value
    q2_kernel = q2_short if screened else q2_bare
    return total / volume - q_integral(q2_kernel * cutoff(q_grid))


@lru_cache(maxsize=None)
def image_interaction(m):
    """Short-range repulsion of two 3s densities sqrt(m) a/2 apart."""
    pair = chlorine_pair(np.sqrt(m) * a / 2)
    n = pair.nbas // 2
    k = len(orbital)
    part = (0, n, 0, n, n, 2 * n, n, 2 * n)
    bare = pair.intor("int2e", shls_slice=part).reshape(k, k, k, k)
    with pair.with_range_coulomb(omega):
        long = pair.intor("int2e", shls_slice=part).reshape(k, k, k, k)
    return contract(bare, orbital) - contract(long, orbital)


def chlorine_pair(distance):
    return gto.M(atom=[["Cl", (0, 0, 0)], ["Cl", (0, 0, float(distance))]],
                 unit="Bohr", basis={"Cl": s_shells}, verbose=0)


def image_sum(N):
    max_index = int(6 / omega / (N * a / 2))
    m, count = direct_shells(max(max_index, 2))
    return sum(int(c) * image_interaction(int(s) * N**2)
               for s, c in zip(m, count))


def lattice_potential(splitting):
    """Site potential of the other unit charges and their background."""
    volume = a**3 / 4
    m, count = direct_shells(12)
    R = a / 2 * np.sqrt(m)
    real = np.sum(count * special.erfc(splitting * R) / R)
    m, count = reciprocal_shells(24)
    G = 2 * PI / a * np.sqrt(m)
    wave = np.sum(count * 4 * PI / G**2
                  * np.exp(-G**2 / (4 * splitting**2))) / volume
    return (real + wave - PI / (splitting**2 * volume)
            - 2 * splitting / np.sqrt(PI))


xi = lattice_potential(0.3)
assert abs(xi - lattice_potential(0.5)) < 1e-9

meshes = [1, 2, 3, 4]
bare_error, kept_error, dropped_error, images = {}, {}, {}, {}
for N in meshes:
    bare_error[N] = mesh_error(N, False, False)
    kept_error[N] = mesh_error(N, True, True)
    dropped_error[N] = mesh_error(N, True, False)
    images[N] = image_sum(N)
    # At N = 1 neighbouring densities overlap slightly
    assert abs(kept_error[N] - images[N]) < (1e-5 if N == 1 else 2e-7), \
        ("screened", N, kept_error[N], images[N])
    predicted = xi / N + 4 * PI * mean_r2 / (3 * N**3 * a**3 / 4)
    assert abs(bare_error[N] - predicted) < (1e-3 if N == 1 else 1e-6), \
        ("bare", N, bare_error[N], predicted)
assert abs(kept_error[4]) < 1e-3 * abs(bare_error[4])
assert abs(kept_error[4]) < 1e-2 * abs(dropped_error[4])

# ---------- Size of neglected effects ----------
neighbour = a / np.sqrt(2)
pair = chlorine_pair(neighbour)
n_s, n_b = len(orbital), pair.nbas // 2
cl_overlap = float(orbital @ pair.intor("int1e_ovlp")[:n_s, n_s:] @ orbital)
exchange_part = (0, n_b, n_b, 2 * n_b, 0, n_b, n_b, 2 * n_b)
neighbour_exchange = contract(
    pair.intor("int2e", shls_slice=exchange_part).reshape((n_s,) * 4),
    orbital)

sodium = gto.M(atom=[["Na", (0, 0, float(a / 2))]], unit="Bohr", charge=1,
               basis="def2-tzvp", verbose=0)
sodium_scf = scf.RHF(sodium)
sodium_scf.kernel()
assert sodium_scf.converged
cross = gto.intor_cross("int1e_ovlp", ion_s, sodium)
core_projection = float(np.sum(
    (orbital @ cross @ sodium_scf.mo_coeff[:, :5])**2))

# Neutral 3 x 3 x 3 block: boundary charges carry fractional weights
crystal_field = np.zeros_like(zero_potential)
block_charge = -1.0
for site in itertools.product((-1, 0, 1), repeat=3):
    if site == (0, 0, 0):
        continue
    charge = (1 if sum(site) % 2 else -1) * 0.5**np.count_nonzero(site)
    block_charge += charge
    with ion.with_rinv_origin(np.array(site) * a / 2):
        crystal_field -= charge * ion.intor("int1e_rinv")
assert abs(block_charge) < 1e-12
field_bare, field_long = self_exchange(chlorine_3s(crystal_field))
field_shift = field_bare - field_long - short_self
expanded_error = mesh_error(3, True, True, 1.01 * a)

# ---------- Output ----------
print(f"HSE06 screening parameter omega: {omega:.4f} 1/bohr")
print(f"HSE06 short-range Fock fraction: {short_fraction:.4f}")
print(f"Screening length 1/omega: {BOHR_NM / omega:.4f} nm")
print(f"Kernel limit pi/omega^2: {limit_value:.4f} hartree bohr^3")
print(f"Same limit converted: {limit_value*HARTREE_EV*BOHR_NM**3:.4f} eV nm^3")
print(f"Limit times Fock fraction: {short_fraction*limit_value:.4f} "
      "hartree bohr^3")
for q, value in zip(sample_q, sample_kernel):
    bare_text = f"{4*PI/q**2:.4f}" if q > 0 else "divergent"
    print(f"q = {q:.2f} 1/bohr: screened (quadrature) {value:.4f}, "
          f"bare {bare_text} hartree bohr^3")
print(f"NaCl lattice constant (rough input): {lattice_nm:.2f} nm")
print(f"Primitive cell volume: {lattice_nm**3/4:.5f} nm^3")
print(f"Cl-Cl neighbour distance: {neighbour*BOHR_NM:.4f} nm")
print(f"Cl 3s root-mean-square radius: {np.sqrt(mean_r2)*BOHR_NM:.4f} nm")
print(f"Cl 3s self-exchange, bare: {bare_self*HARTREE_EV:.4f} eV")
print(f"Cl 3s self-exchange, long-range: {long_self*HARTREE_EV:.4f} eV")
print(f"Cl 3s self-exchange, short-range: {short_self*HARTREE_EV:.4f} eV")
print(f"Lattice potential xi at N = 1: {xi*HARTREE_EV:.4f} eV")
print("Mesh errors of the self-exchange, before the Fock fraction:")
for N in meshes:
    zero_term = limit_value / (N**3 * a**3 / 4)
    print(f"N = {N}: screened q=0 term {zero_term*HARTREE_EV:.4f} eV")
    print(f"  bare, q=0 omitted: {bare_error[N]*HARTREE_EV:.4f} eV")
    print(f"  screened, q=0 kept: {kept_error[N]*HARTREE_EV:.5f} eV")
    print(f"  screened, q=0 omitted: {dropped_error[N]*HARTREE_EV:.4f} eV")
    print(f"  real-space image sum: {images[N]*HARTREE_EV:.5f} eV")
print(f"N = 3 screened error times Fock fraction: "
      f"{short_fraction*kept_error[3]*HARTREE_EV:.5f} eV")
print("Neglected effects:")
print(f"Cl 3s overlap with one Cl neighbour: {cl_overlap:.5f} (no unit)")
print(f"Bare exchange with 12 Cl neighbours: "
      f"{12*neighbour_exchange*HARTREE_EV:.5f} eV")
print(f"Cl 3s squared projection on occupied Na+ orbitals: {core_projection:.5f} (no unit)")
print(f"Short-range self-exchange shift in a small block with half-charged nearest Na+: "
      f"{field_shift*HARTREE_EV:.4f} eV")
print(f"N = 3 screened error, lattice 1% larger: "
      f"{expanded_error*HARTREE_EV:.5f} eV")
print("verified")
```

Running it gives:

```
HSE06 screening parameter omega: 0.1100 1/bohr
HSE06 short-range Fock fraction: 0.2500
Screening length 1/omega: 0.4811 nm
Kernel limit pi/omega^2: 259.6358 hartree bohr^3
Same limit converted: 1.0469 eV nm^3
Limit times Fock fraction: 64.9089 hartree bohr^3
q = 0.00 1/bohr: screened (quadrature) 259.6358, bare divergent hartree bohr^3
q = 0.01 1/bohr: screened (quadrature) 259.3677, bare 125663.7061 hartree bohr^3
q = 0.10 1/bohr: screened (quadrature) 234.5695, bare 1256.6371 hartree bohr^3
q = 0.50 1/bohr: screened (quadrature) 49.9784, bare 50.2655 hartree bohr^3
q = 2.00 1/bohr: screened (quadrature) 3.1416, bare 3.1416 hartree bohr^3
NaCl lattice constant (rough input): 0.56 nm
Primitive cell volume: 0.04390 nm^3
Cl-Cl neighbour distance: 0.3960 nm
Cl 3s root-mean-square radius: 0.0918 nm
Cl 3s self-exchange, bare: 15.3880 eV
Cl 3s self-exchange, long-range: 3.2984 eV
Cl 3s self-exchange, short-range: 12.0896 eV
Lattice potential xi at N = 1: -11.7894 eV
Mesh errors of the self-exchange, before the Fock fraction:
N = 1: screened q=0 term 23.8459 eV
  bare, q=0 omitted: -10.6307 eV
  screened, q=0 kept: 16.51364 eV
  screened, q=0 omitted: -7.3323 eV
  real-space image sum: 16.51364 eV
N = 2: screened q=0 term 2.9807 eV
  bare, q=0 omitted: -5.7498 eV
  screened, q=0 kept: 0.51395 eV
  screened, q=0 omitted: -2.4668 eV
  real-space image sum: 0.51395 eV
N = 3: screened q=0 term 0.8832 eV
  bare, q=0 omitted: -3.8869 eV
  screened, q=0 kept: 0.00946 eV
  screened, q=0 omitted: -0.8737 eV
  real-space image sum: 0.00946 eV
N = 4: screened q=0 term 0.3726 eV
  bare, q=0 omitted: -2.9292 eV
  screened, q=0 kept: 0.00006 eV
  screened, q=0 omitted: -0.3725 eV
  real-space image sum: 0.00006 eV
N = 3 screened error times Fock fraction: 0.00236 eV
Neglected effects:
Cl 3s overlap with one Cl neighbour: 0.00652 (no unit)
Bare exchange with 12 Cl neighbours: 0.00488 eV
Cl 3s squared projection on occupied Na+ orbitals: 0.00025 (no unit)
Short-range self-exchange shift in a small block with half-charged nearest Na+: -0.0137 eV
N = 3 screened error, lattice 1% larger: 0.00826 eV
verified
```
